# Peak of the height spectrum of an unstable surface grown from flat: test program

```python
"""Result under test: in linear theory, an unstable surface that starts flat under
white deposition noise has a height spectrum S(k,t) that peaks, at EVERY t > 0,
where the linear growth
rate sigma(k) = nu k^2 - K k^4 is largest:  k* = sqrt(nu / 2K).
S(k,t) = D [exp(2 sigma t) - 1] / sigma   (power per mode, nm^4 in 2D)
nu: uphill-current coefficient, K: smoothing coefficient,
2D = F d^2 A: shot-noise strength (F layers/s, d layer height, A site area),
ell: adatom diffusion length, which also sets the continuum cutoff pi/ell.
Lengths are in nm and times in s."""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0

flux, layer, site_area, ell = 0.01, 0.18, 0.065, 5.0
nu, K = 0.1, 5.0
noise = flux * layer**2 * site_area            # this is 2D
k_star = np.sqrt(nu / (2 * K))
rate_star = nu**2 / (4 * K)
k_cut = np.pi / ell
layers = np.array([1, 20, 60])
times = layers / flux


def rate(k):
    return nu * k**2 - K * k**4


def spectrum_from_rate(sigma, t):
    x = 2 * np.asarray(sigma, dtype=float) * t
    x = np.where(np.abs(x) < 1e-12, 1e-12, x)
    return noise * t * np.expm1(x) / x


def spectrum(k, t):
    return spectrum_from_rate(rate(k), t)


def peak(function, k_max):
    """Global maximum on [0, k_max]: grid search, then local refinement."""
    grid = np.linspace(0, k_max, 4001)
    i = int(np.argmax([function(k) for k in grid]))
    low, high = grid[max(i - 2, 0)], grid[min(i + 2, 4000)]
    best = minimize_scalar(lambda k: -function(k) / function(grid[i]),
                           bounds=(low, high), method="bounded",
                           options={"xatol": 1e-10})
    return best.x


# Test: covariance matrix of a 1D ring, integrated in real space (unit noise)
n_ring, dx = 60, 10.0
eye = np.eye(n_ring)
lap = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / dx**2
generator = -nu * lap - K * lap @ lap


def covariance_rhs(t, flat):
    c = flat.reshape(n_ring, n_ring)
    return (generator @ c + c @ generator.T + eye / dx).ravel()


ring_times = [1.0, 100.0, 2000.0, 6000.0]
ring = solve_ivp(covariance_rhs, (0, 6000.0), np.zeros(n_ring**2),
                 method="DOP853", t_eval=ring_times, rtol=1e-11, atol=1e-13)
assert ring.success
modes = np.arange(n_ring // 2 + 1)
waves = np.exp(2j * np.pi * np.outer(modes, np.arange(n_ring)) / n_ring)
kappa = 2 * np.sin(np.pi * modes / n_ring) / dx
ring_error = 0.0
for j, t in enumerate(ring_times):
    cov = ring.y[:, j].reshape(n_ring, n_ring)
    measured = np.einsum("ni,ij,nj->n", waves.conj(), cov, waves).real
    measured *= dx / n_ring
    predicted = spectrum(kappa, t) / noise
    ring_error = max(ring_error, np.max(np.abs(measured / predicted - 1)))
    assert np.argmax(measured) == np.argmax(rate(kappa))
assert ring_error < 1e-6

# Test: Poisson arrivals on a 2D lattice, linear relaxation in real space
rng = np.random.default_rng(7)
n_side, copies, dt, t_end = 32, 64, 2.0, 1000.0
height = np.zeros((copies, n_side, n_side))
mean_hits = flux * dx**2 / site_area * dt
lump = layer * site_area / dx**2


def laplacian(h):
    return (np.roll(h, 1, 1) + np.roll(h, -1, 1) + np.roll(h, 1, 2)
            + np.roll(h, -1, 2) - 4 * h) / dx**2


for _ in range(int(round(t_end / dt))):
    curv = laplacian(height)
    hits = rng.poisson(mean_hits, height.shape) - mean_hits
    height = height - dt * (nu * curv + K * laplacian(curv)) + lump * hits
power = np.mean(np.abs(np.fft.fft2(height))**2, axis=0) * dx**2 / n_side**2
sine2 = (2 * np.sin(np.pi * np.arange(n_side) / n_side) / dx)**2
kappa2 = sine2[:, None] + sine2[None, :]
band = (kappa2 > 1e-12) & (kappa2 < 0.02)
mc_ratio = np.mean(power[band] / spectrum(np.sqrt(kappa2[band]), t_end))
assert abs(mc_ratio - 1) < 0.06                # sampling error about 1.3 %

# Test: continuum peak from direct quadrature of the time integral
nodes, weights = np.polynomial.legendre.leggauss(40)


def spectrum_quadrature(k, t):
    s = 0.5 * t * (nodes + 1)
    return noise * 0.5 * t * np.sum(weights * np.exp(2 * rate(k) * s))


peak_error = 0.0
for t in [1.0, 10.0, 100.0, 2000.0, 6000.0]:
    found = peak(lambda k: spectrum_quadrature(k, t), 0.3)
    peak_error = max(peak_error, abs(found / k_star - 1))
assert peak_error < 1e-4

# Peak width, tested against a finite-difference curvature of ln S
log_slope = 2 * times / (1 - np.exp(-2 * rate_star * times)) - 1 / rate_star
width = 1 / np.sqrt(4 * nu * log_slope)
step = 1e-4
for t, w in zip(times, width):
    a, b, c = [np.log(spectrum_quadrature(k_star + m * step, t))
               for m in (-1, 0, 1)]
    assert abs(-(a - 2 * b + c) / step**2 * w**2 - 1) < 1e-3
contrast = np.expm1(2 * rate_star * times) / (2 * rate_star * times)
for t, r in zip(times, contrast):
    direct = spectrum_quadrature(k_star, t) / spectrum_quadrature(0.0, t)
    assert abs(direct / r - 1) < 1e-8


# Roughness and slope, cut off at pi/ell
def rms(function, power_of_k):
    value = quad(lambda k: k**(power_of_k + 1) * function(k) / (2 * np.pi),
                 0, k_cut, points=[k_star, 2 * k_star], limit=200)[0]
    return np.sqrt(value)


rms_height = [rms(lambda k: spectrum(k, t), 0) for t in times]
rms_slope = [rms(lambda k: spectrum(k, t), 2) for t in times]
box = 2000.0
axis = 2 * np.pi / box * np.arange(-200, 201)
k_box = np.hypot(axis[:, None], axis[None, :])
inside = k_box < k_cut
box_slope = np.sqrt(np.sum((k_box**2 * spectrum(k_box, times[2]))[inside])
                    / box**2)
assert abs(box_slope / rms_slope[2] - 1) < 0.01
slope_limit = layer / ell
t_limit = brentq(lambda t: rms(lambda k: spectrum(k, t), 2) - slope_limit,
                 100.0, 20000.0)

# Trial extra noise: adatom diffusion (k^2) and island nucleation (k^4).
# Hops of independent adatoms also blur the arrival fluctuations, which cancels
# the k^2 term to that order. The blurring is left out here, so the k^2 term and
# the peak shift it causes are not a real neglected effect.
# The k^4 term is a rough scale for regular cells; irregular islands can give more.
n_fd = 400
second = (np.diag(-2 * np.ones(n_fd - 1)) + np.diag(np.ones(n_fd - 2), 1)
          + np.diag(np.ones(n_fd - 2), -1)) * n_fd**2
density = np.linalg.solve(second, -np.ones(n_fd - 1))
assert abs(np.sum(density) / n_fd * 12 - 1) < 1e-3   # mean = F ell^2/(12 Ds)
cell = (np.arange(1000) + 0.5) / 1000 - 0.5
assert abs((1 - np.mean(np.cos(0.2 * cell))) * 24 / 0.2**2 - 1) < 1e-2
diffusion_share = ell**2 / 6 * k_star**2
nucleation_share = ell**6 / (576 * site_area) * k_star**4


def extra_noise(k):
    return 1 + ell**2 / 6 * k**2 + ell**6 / (576 * site_area) * k**4


# Neglected substrate roughness: height correlation w^2 exp(-r^2/L^2)
w_sub, corr = 0.01, 20.0


def substrate(k):
    return np.pi * w_sub**2 * corr**2 * np.exp(-(k * corr)**2 / 4)


hankel = quad(lambda r: 2 * np.pi * r * j0(k_star * r) * w_sub**2
              * np.exp(-(r / corr)**2), 0, 8 * corr)[0]
assert abs(hankel / substrate(k_star) - 1) < 1e-6


def rough_start(k, t):
    return spectrum(k, t) + substrate(k) * np.exp(2 * rate(k) * t)


ring_peak = [peak(lambda k: k * spectrum(k, t), k_cut) for t in times]
noisy_peak = [peak(lambda k: extra_noise(k) * spectrum(k, t), k_cut)
              for t in times]
rough_peak = [peak(lambda k: rough_start(k, t), k_cut) for t in times]
for shifted in (ring_peak, noisy_peak, rough_peak):
    offset = np.abs(np.array(shifted) - k_star)
    assert offset[0] > offset[1] > offset[2] > 1e-5
rough_slope = rms(lambda k: rough_start(k, times[2]), 2)
w_equal = w_sub * np.sqrt(spectrum(k_star, times[1])
                          * np.exp(-2 * rate_star * times[1])
                          / substrate(k_star))

print(f"flux F = {flux} layers/s, layer height d = {layer} nm")
print(f"site area A = {site_area} nm^2, diffusion length = {ell} nm")
print(f"nu = {nu} nm^2/s, K = {K} nm^4/s")
print(f"noise strength 2D = {noise:.4e} nm^4/s")
print(f"fastest wavenumber k* = {k_star:.4f} 1/nm")
print(f"mound wavelength = {2 * np.pi / k_star:.2f} nm")
print(f"largest rate sigma* = {rate_star:.3e} 1/s")
print(f"growth time 1/sigma* = {1 / rate_star:.0f} s"
      f" = {flux / rate_star:.0f} layers")
print(f"ring covariance: largest relative error = {ring_error:.1e}")
print(f"Poisson deposition: measured/predicted S = {mc_ratio:.3f}")
print(f"peak from quadrature, 1 s to 6000 s: max rel. offset"
      f" = {peak_error:.1e}")
for i, n in enumerate(layers):
    print(f"--- after {n} layers, t = {times[i]:.0f} s")
    print(f"S(k*) = {float(spectrum(k_star, times[i])):.4e} nm^4")
    print(f"contrast S(k*)/S(0) = {contrast[i]:.3f}")
    print(f"peak width w = {width[i]:.4f} 1/nm")
    print(f"rms height = {rms_height[i]:.4f} nm")
    print(f"rms slope = {rms_slope[i]:.5f}")
    print(f"peak of k S(k) = {ring_peak[i]:.4f} 1/nm")
    print(f"peak with extra noise, no hop blurring = {noisy_peak[i]:.4f} 1/nm")
    print(f"peak with rough substrate = {rough_peak[i]:.4f} 1/nm")
print("--- neglected effects")
print(f"slope d/ell (linear theory fails before this) = {slope_limit:.4f}")
print(f"linear-theory rms slope reaches it at {t_limit:.0f} s"
      f" = {t_limit * flux:.1f} layers")
print(f"hop noise (blurring cancels it) / deposition noise at k* = {diffusion_share:.4f}")
print(f"regular-cell nucleation noise / deposition noise at k* = {nucleation_share:.4f}")
print(f"gradient parameter (k* ell)^2 = {(k_star * ell)**2:.3f}")
print(f"substrate rms = {w_sub} nm, correlation length = {corr} nm")
print(f"rms slope, rough substrate, 60 layers = {rough_slope:.5f}")
print(f"substrate rms equal to noise at k*, 20 layers = {w_equal:.4f} nm")
print("all good")
```

Output:

```
flux F = 0.01 layers/s, layer height d = 0.18 nm
site area A = 0.065 nm^2, diffusion length = 5.0 nm
nu = 0.1 nm^2/s, K = 5.0 nm^4/s
noise strength 2D = 2.1060e-05 nm^4/s
fastest wavenumber k* = 0.1000 1/nm
mound wavelength = 62.83 nm
largest rate sigma* = 5.000e-04 1/s
growth time 1/sigma* = 2000 s = 20 layers
ring covariance: largest relative error = 5.1e-13
Poisson deposition: measured/predicted S = 1.019
peak from quadrature, 1 s to 6000 s: max rel. offset = 1.4e-07
--- after 1 layers, t = 100 s
S(k*) = 2.2149e-03 nm^4
contrast S(k*)/S(0) = 1.052
peak width w = 0.1568 1/nm
rms height = 0.0033 nm
rms slope = 0.00076
peak of k S(k) = 0.1684 1/nm
peak with extra noise, no hop blurring = 0.1753 1/nm
peak with rough substrate = 0.0000 1/nm
--- after 20 layers, t = 2000 s
S(k*) = 1.3455e-01 nm^4
contrast S(k*)/S(0) = 3.195
peak width w = 0.0309 1/nm
rms height = 0.0132 nm
rms slope = 0.00157
peak of k S(k) = 0.1079 1/nm
peak with extra noise, no hop blurring = 0.1022 1/nm
peak with rough substrate = 0.0891 1/nm
--- after 60 layers, t = 6000 s
S(k*) = 8.4752e+00 nm^4
contrast S(k*)/S(0) = 67.071
peak width w = 0.0158 1/nm
rms height = 0.0739 nm
rms slope = 0.00744
peak of k S(k) = 0.1024 1/nm
peak with extra noise, no hop blurring = 0.1006 1/nm
peak with rough substrate = 0.0969 1/nm
--- neglected effects
slope d/ell (linear theory fails before this) = 0.0360
linear-theory rms slope reaches it at 9440 s = 94.4 layers
hop noise (blurring cancels it) / deposition noise at k* = 0.0417
regular-cell nucleation noise / deposition noise at k* = 0.0417
gradient parameter (k* ell)^2 = 0.250
substrate rms = 0.01 nm, correlation length = 20.0 nm
rms slope, rough substrate, 60 layers = 0.01257
substrate rms equal to noise at k*, 20 layers = 0.0063 nm
all good
```
